# Why a trapped surface electron costs the channel one electron

**Question.** In a gallium nitride transistor, electrons can become trapped on the bare surface between the gate and the drain. The conducting channel lies beneath a barrier layer, typically some tens of nanometres thick, and it loses electrons in response. A thicker barrier puts the trapped charge farther away, so one might expect it to act more weakly. Why does the number of channel electrons lost per trapped electron not depend on the barrier thickness, and what must be held fixed for this to be so?

**Answer.** Follow the electric field lines. A trapped electron is a negative charge, so additional field lines must end on it, and these must start on positive charge somewhere. Suppose that the field in the air above and the field deep in the buffer below do not change. Then the new lines come neither from above nor from deep below. Suppose also that the ionized donors, the polarization charges and all other traps keep their charge. The one charge left that can respond is the channel. It becomes more positive by losing electrons, which uncovers fixed positive charge that they had been neutralizing.

The force behind this is ordinary repulsion. The added surface charge raises the energy of the electrons below it, and some flow out through the source or drain contact until the channel is again in equilibrium with the contacts. If the trapped electron itself came from the channel, the transfer already does the bookkeeping. Distance affects how much energy the trapping costs, but a field line crossing a thick barrier still has to start on a charge.

**The charge balance**

Take a region that is uniform along the surface, and let \(z\) point from the air into the device. Let \(q>0\) be the elementary charge, \(N_t\) the trapped electrons per area and \(n\) the channel electrons per area. All other charge, including the built-in polarization sheets, is collected in a net density \(qN_f\). With the polarization sheets counted as charges, the displacement is \(D=\varepsilon E\), where \(\varepsilon\) describes the linear dielectric response.

Draw a box of unit area with its top face in the air and its bottom face deep in the buffer. The outward normal points along \(-z\) at the top and along \(+z\) at the bottom. Uniformity means that no net flux leaves through the sides. Gauss's law gives

\[
D_{\rm buf}-D_{\rm air}=q\,(N_f-N_t-n).
\]

Write the same equation after trapping, when \(N_t\) has risen by \(\Delta N\), and subtract the first from it:

\[
\Delta D_{\rm buf}-\Delta D_{\rm air}=q\,(\Delta N_f-\Delta N-\Delta n).
\]

Solving for the channel change,

\[
\Delta n=-\Delta N+\Delta N_f-\frac{\Delta D_{\rm buf}-\Delta D_{\rm air}}{q}.
\]

If the other charges are fixed, \(\Delta N_f=0\). If the remote fields are fixed, the last term vanishes. What remains is

\[
\boxed{\Delta n=-\Delta N}
\]

The barrier thickness \(d\) is absent because the box contains the whole barrier, whatever its size. The barrier permittivity \(\varepsilon_b\) is absent too: the bound charges that the barrier's own polarization puts on its two faces are equal and opposite, and both lie inside the box.

The longer formula also shows how the rule fails. If a surface donor gives up an electron for each electron newly trapped, then \(\Delta N_f=\Delta N\) and the channel loses nothing.

**Where the thickness does matter**

Now move the bottom face of the box up into the barrier. It encloses the surface charge but not the channel. With the air field fixed, \(\Delta D_b=-q\Delta N\), so the barrier field changes by \(\Delta E_b=-q\Delta N/\varepsilon_b\). The minus sign means that the added field points from the channel toward the surface. The potential of the channel side relative to the surface is \(-\int_0^d E_b\,dz\), so it changes by

\[
\Delta V_b=\frac{q\,\Delta N\,d}{\varepsilon_b}.
\]

Doubling the thickness doubles this voltage at the same trapped density. It does not double or halve the number of electrons removed.

**A nearby plate breaks the rule**

Place a metal plate at fixed potential a distance \(h\) above the surface, with a dielectric of permittivity \(\varepsilon_t\) between them. The field above the surface can now change. Treat the channel as a thin conductor, also at fixed potential. If trapping lowers the surface potential by \(u\), the positive charge induced per area is \(\varepsilon_b u/d\) on the channel and \(\varepsilon_t u/h\) on the plate. Together they balance the trapped charge:

\[
q\Delta N=\left(\frac{\varepsilon_b}{d}+\frac{\varepsilon_t}{h}\right)u .
\]

The channel's share is therefore

\[
\frac{-\Delta n}{\Delta N}=\frac{\varepsilon_b/d}{\varepsilon_b/d+\varepsilon_t/h}
=\frac{1}{1+\varepsilon_t d/(\varepsilon_b h)} .
\]

Here thickness matters, because the channel and the plate compete for the field lines. As \(h\to\infty\) the plate drops out and the share returns to one.

**Numbers for a nitride transistor**

Take a relative permittivity of 9 for barrier and channel layer, a fixed interface charge of \(+1.3\times10^{13}\,q/\mathrm{cm^2}\) and a net surface charge of \(-0.3\times10^{13}\,q/\mathrm{cm^2}\). Add \(\Delta N=2.0\times10^{12}\ \mathrm{cm^{-2}}\) trapped electrons. For \(d=20\) nm the field change is

\[
\frac{q\Delta N}{\varepsilon_b}=\frac{(1.602\times10^{-19}\,\mathrm C)(2.0\times10^{12}\,\mathrm{cm^{-2}})}{9\,(8.854\times10^{-14}\,\mathrm{F/cm})}=0.402\ \mathrm{MV/cm},
\]

and over 20 nm this gives 0.804 V.

To see whether the channel really supplies the charge, the remote fields should be free to change. Poisson's equation was therefore solved numerically with fixed potentials, not fixed fields, on two distant electrodes: one 5000 nm above the surface at the contact potential and one 1000 nm deep in the buffer at \(-1\) V. Setting the latter to \(-3\) V lowers the channel densities quoted below by about 1% and leaves the 20 nm share at 0.9995. The channel electrons are treated as a three-dimensional gas without quantum confinement and follow Fermi–Dirac statistics at 300 K, with an effective mass of 0.2 electron masses and a Fermi level set by the contacts. A second set of runs puts the upper plate only 50 nm away, across a dielectric of relative permittivity 7.5.

| \(d\) (nm) | extra barrier voltage, distant plate (V) | share, distant plate | share, near plate |
|---|---|---|---|
| 10 | 0.402 | 0.9997 | 0.841 |
| 20 | 0.804 | 0.9995 | 0.738 |
| 30 | 1.206 | 0.9993 | 0.657 |

With the distant plate, tripling the thickness triples the voltage and leaves the share within 0.1% of one. The small deficit is the competition just described: for \(d=20\) nm, \(\varepsilon_t d/(\varepsilon_b h)=20/(9\times5000)=0.044\%\), against a computed 0.048%. Doubling both electrode distances halves it to 0.024%. Raising the temperature to 400 K leaves the share at 0.9995.

With the near plate and \(d=20\) nm, the formula gives \(1/[1+7.5\times20/(9\times50)]=0.750\), slightly above the computed 0.738; the extra barrier voltage is then only 0.593 V. The channel is not an ideal sheet at the interface. Its electrons lie at a finite depth, and removing some of them also shifts the interface potential. This acts as extra barrier thickness; inverting the formula for each of the three computed shares gives about 1.3 nm. This length depends on the channel model. With quantum confinement it is about 1.9 nm for an impenetrable barrier and about 0.9 nm for a 0.4 eV band offset, which moves the 20 nm near-plate share to 0.733 or 0.742. The distant-plate share stays at 0.9995.

The channel density falls from \(9.96\times10^{12}\) to \(7.96\times10^{12}\ \mathrm{cm^{-2}}\). At a fixed mobility \(\mu=1500\ \mathrm{cm^2/Vs}\), the sheet resistance \(1/(qn\mu)\) rises from 418 to 523 ohms per square, or by 25%. This added resistance in series with the gated channel is one contribution to current collapse.

**When the channel runs out**

The channel cannot lose more electrons than it has. Adding \(1.2\times10^{13}\ \mathrm{cm^{-2}}\) surface electrons to the same 20 nm structure empties it, and the share drops to \(9.96/12=0.83\). The remaining field lines must come from the distant electrodes, so the remote fields are no longer fixed. This case is bookkeeping only. In the model the surface then lies about 46 V below the contact level, more than ten band gaps, and the barrier field reaches 3.0 MV/cm. The model contains neither holes nor breakdown; in a real device holes, breakdown or rapid tunnelling out of the traps would intervene well before this state.

**One electron or a finite patch**

For a finite patch the rule applies to the total charge, not point by point. Consider a long charged strip of width \(W\gg d\). To leading order its surface potential changes by \(-\Delta V_b\) inside the strip and by zero outside. The potential in the air that fits these values is \(-\Delta V_b\) times the angle subtended by the strip, divided by \(\pi\). This angle satisfies Laplace's equation, equals \(\pi\) on the strip and vanishes on the surface beside it. At height \(y\) above the centre,

\[
\Delta\phi=-\frac{2\Delta V_b}{\pi}\arctan\frac{W}{2y}
\simeq-\Delta V_b+\frac{4\Delta V_b}{\pi W}\,y ,
\]

where \(\arctan(1/x)=\pi/2-\arctan x\) and \(y\ll W\) were used. The slope is an air field of size \(4\Delta V_b/(\pi W)\) pointing down at the surface. It supplies part of the field lines, so with \(\varepsilon_b=\varepsilon_r\varepsilon_0\) the fraction missing from the channel below the centre is

\[
\frac{\varepsilon_0}{q\Delta N}\,\frac{4}{\pi W}\,\frac{q\Delta N d}{\varepsilon_r\varepsilon_0}=\frac{4d}{\pi\varepsilon_r W}.
\]

For \(d=20\) nm and \(W=500\) nm this is 0.57%, and a two-dimensional numerical solution with an ideally conducting channel agrees. These air lines start on the channel beyond the strip, so the charge is displaced, not lost. Far away the air field falls as \(1/r^2\), while the arc it crosses grows as \(r\), so the escaping flux tends to zero. In the numerical solution, with grounded walls 5000 nm away, 96.0% of the response lies directly below the strip and the total is 99.95%.

The same holds for a single electron: the missing channel charge is a smooth average depletion that adds up to one electron. Above an ideally conducting channel its width scales with \(d\), the one length in the problem. Thickness changes where the electron is missing, not how much is missing.

**Beside a real device**

The channel density, mobility and 20 nm barrier are rough typical values for AlGaN/GaN transistors; the trapped density is an assumed round number. Real trapped charge often gathers beside the gate, which is itself a conductor at controlled potential. With an infinitely thin gate, 5000 nm long, along one edge of the 500 nm strip, the channel share falls to about 97.6%. The missing part equals the charge on about 12 nm of strip, roughly 0.6 of the barrier thickness. This ratio grows slowly with the strip width and depends on the gate shape: a gate 250 nm long and 200 nm tall gives about 0.7 and a share of 97.2%. Because the missing length changes little with width, a narrow patch loses a much larger fraction: beside the thin gate the share is 0.89 for a 100 nm strip and 0.80 for a 50 nm strip. These values are for a bare surface; a 200 nm passivation layer of relative permittivity 7.5 lowers the share beside the thin gate to 0.945 for the 500 nm strip and 0.68 for the 50 nm strip. A metal field plate over the region acts on a strip of any width: in the near-plate example it takes 26% of the response. Surface donors spread in energy act like such a plate if they have time to ionize as the surface potential falls: for an assumed \(10^{12}\ \mathrm{cm^{-2}\,eV^{-1}}\) in equilibrium the share is 0.81, 0.70 and 0.61 at \(d=10\), 20 and 30 nm, so thickness matters again. Traps in the buffer that change their charge enter through \(\Delta N_f\) and can shift the result either way. They also change the deep buffer field: with the buffer electrode at 1000 nm, and \(2\times10^{12}\ \mathrm{cm^{-2}}\) electrons trapped, the channel loses 0.91 electrons per electron trapped 100 nm deep but only about 0.5 at 500 nm, close to the geometric shares 0.90 and 0.50. For \(10^{11}\ \mathrm{cm^{-2}}\) the values are 0.93 and 0.52.

The barrier field after trapping is 1.0 MV/cm, below a rough breakdown value of 3 MV/cm. The trapped charge must also stay in place. For an assumed trap depth \(E_t=1\) eV, tunnelling mass \(m=0.25\) electron masses and field \(F\), the tunnelling exponent is

\[
\frac{2}{\hbar}\int_0^{E_t/qF}\!\!\sqrt{2m(E_t-qFx)}\,dx=\frac{4\sqrt{2m}\,E_t^{3/2}}{3\hbar qF}\approx34 .
\]

With an assumed attempt rate of \(10^{13}\ \mathrm{s^{-1}}\), escape takes \(e^{34}/10^{13}\), or about a minute. Thermal escape, estimated as \(e^{E_t/k_BT}/10^{13}\) seconds, takes about two hours at 300 K but 0.4 s at 400 K. Each figure counts one route alone, and the thermal one ignores the field, so escape at this field is faster. With the same parameters at 300 K, thermal excitation followed by tunnelling through the thinner top of the barrier takes of order a second, and for a Coulombic trap the field lowers the barrier. Inside the barrier material the lowering would be about 0.25 eV; on the surface, where the Coulomb well is screened by the mean permittivity \((1+9)/2\) of air and barrier, it is 0.34 eV, or 0.33 eV with screening by the channel included, which shortens thermal escape to 0.01 to 0.02 s. These values use the static permittivity; with a high-frequency value of roughly 5 the two lowerings become 0.34 and 0.44 eV, and escape from the surface takes less than a millisecond. As the traps empty, the field falls toward 0.6 MV/cm and escape slows. All these times depend strongly on the trap depth. They also use the field of a smeared sheet, although the trapped electrons are about 7 nm apart and the tunnelling path is 10 nm long. With the other electrons on a square lattice the tunnelling exponent rises to about 40, or some hours; with random, uncorrelated positions the central 80% of the times spreads from well under a second to many hours. On times much shorter than the escape time and than the response time of any other surface states, the surface charge can be treated as fixed and the channel stays depleted.
